Why the Photoluminescence Peak Is Not Automatically the Band Gap

Definitions and conventions

A semiconductor film is excited by light, and its electrons and holes recombine by emitting photons. Let I(E) be the number of photons emitted per second and per unit photon energy E. The gap Eg is the separation of the two band edges in the film as it is during the measurement. The excess energy of a photon is

x = E − Eg.

Electron energy ε_e is counted upward from the conduction-band edge, and hole energy ε_h downward from the valence-band edge, so both are positive. The wave number is q, and kT is the thermal energy. The masses m_e and m_h are in units of the free-electron mass m0 where numbers are given. The reduced mass m_r is defined by

1/m_r = 1/m_e + 1/m_h.

The claim to be examined is that the maximum of I(E) lies at E = Eg.

A counter-example

Consider a bulk film at 300 K with a direct gap of 1.420 eV and masses m_e = 0.07 and m_h = 0.5. Its carriers are free and dilute, and each recombination conserves wave vector. Under these conditions, as proved in the next section,

I = C √x exp(−x/kT) for x ≥ 0, and I = 0 for x < 0,

where C does not depend on x. At the gap, x = 0 and the intensity is zero. Just above the gap it is positive. The maximum therefore cannot lie at the gap, and the claim fails for this film.

To find the maximum, take the logarithm and differentiate:

ln I = ln C + (1/2) ln x − x/kT

d(ln I)/dx = 1/(2x) − 1/kT.

The derivative is positive for x < kT/2 and negative for x > kT/2, so the single maximum is at x = kT/2. At 300 K, kT = 25.85 meV, and

x_peak = 25.85/2 = 12.93 meV

E_peak = 1.420 + 0.0129 = 1.4329 eV.

In wavelength, λ = hc/E gives 865.3 nm for this energy and 873.1 nm for the gap. Calling the peak the gap would overestimate the gap by 12.93 meV, or about 0.9 % of its value.

The reason is a competition. A state is most likely to be occupied near the band edges, but there are few states there. Higher up there are more states, but each is less likely to be occupied.

The general statement and its proof

Suppose that

(a) the film is three-dimensional, with a direct gap and isotropic parabolic bands;
(b) electrons and holes are free, nondegenerate and at one temperature T;
(c) transitions are vertical, meaning that electron and hole states share the same q;
(d) the matrix element is constant, and the slow dependence of the photon factor on E is neglected.

Then I ∝ √x exp(−x/kT), and the peak lies at Eg + kT/2, whatever the two masses are.

For a vertical transition the excess energy is the sum of the two kinetic energies:

x = ħ²q²/(2m_e) + ħ²q²/(2m_h) = ħ²q²/(2m_r).

The density of allowed wave vectors, per unit volume of film and for one spin, is 1/(2π)³. A shell between q and q + dq has volume 4πq² dq. From q = √(2m_r x)/ħ it follows that

dq = (1/2) √(2m_r)/ħ · x^(−1/2) dx

q² dq = (1/2) (2m_r/ħ²)^(3/2) √x dx.

The number of vertical pairs per unit energy is therefore

D(x) = 4π/(2π)³ · (1/2)(2m_r/ħ²)^(3/2) √x = (1/4π²)(2m_r/ħ²)^(3/2) √x.

The occupation of an electron state is f_e = 1/(1 + exp(ε_e/kT − η_e)), where η_e is the electron quasi-Fermi level measured from the band edge, divided by kT. Nondegenerate means exp(η_e) ≪ 1. The 1 in the denominator can then be dropped, so f_e ≈ exp(η_e) exp(−ε_e/kT). The same holds for holes. The product is

f_e f_h ≈ exp(η_e + η_h) exp[−(ε_e + ε_h)/kT] = exp(η_e + η_h) exp(−x/kT).

The masses divide x between the two carriers, but the product depends on the sum alone. Multiplying D(x) by f_e f_h and by the constant transition strength gives the stated line shape, and the differentiation above gives its maximum. ∎

The shape has two other useful features. Its mean excess energy is larger than the peak value because of the long upper tail:

⟨x⟩ = ∫x^(3/2) exp(−x/kT) dx / ∫x^(1/2) exp(−x/kT) dx = kT Γ(5/2)/Γ(3/2) = 3kT/2,

which is 38.78 meV here. For the half-height points put y = x/kT. The peak is at y = 1/2, so

√y exp(−y) = (1/2) √(1/2) exp(−1/2).

Squaring gives y exp(−2y) = 1/(8e), and multiplying by −2 gives

(−2y) exp(−2y) = −1/(4e).

The Lambert function W(z) is defined by W exp(W) = z, so y = −W(−1/(4e))/2. Its two real branches give x = 1.32 meV and x = 47.73 meV. The full width is 46.41 meV, or 1.795 kT. If the carrier temperature is known, a measured width far from 1.795 kT shows that the ideal shape does not apply. If it is not known, a larger width may only mean that the carriers are hotter than the film. Agreement in width alone does not prove that the ideal shape applies.

If the ideal shape holds over a range of temperature and the carriers stay at the temperature of the film, the peak moves as

dE_peak/dT = dEg/dT + k/2,

with k/2 = 0.0431 meV/K. At 77 K the offset is 3.32 meV.

What changes when a condition is changed

Conditions (a) and (c) fix the power of x. If the number of pairs per unit energy varies as x^p with p > 0, then I ∝ x^p exp(−x/kT), and p/x = 1/kT puts the peak at x = p kT.

In a two-dimensional layer the shell is a ring of area 2πq dq. Since x ∝ q², q dq ∝ dx, so p = 0. The intensity jumps up at the edge and then falls as exp(−x/kT), which puts the peak at the edge itself. That edge belongs to the confined states and is not the bulk gap.

If wave vector is not conserved and every electron can recombine with every hole with equal strength, the excess energy can be shared in any way. Each band has a density of states proportional to the square root of its kinetic energy, so the number of pairs per unit energy is proportional to

∫₀ˣ √ε √(x − ε) dε = x² ∫₀¹ √t √(1 − t) dt, with ε = xt.

Now p = 2, and the peak is 2kT = 51.70 meV above the gap. A constant matrix element is thus not enough for the kT/2 result; conservation of wave vector is also needed.

The photon factor in condition (d) can be restored as E^m. The number of photon modes per unit energy grows as E², while the squared vector potential of one mode falls as 1/E. A constant momentum matrix element therefore gives m = 1. Momentum is mass times the rate of change of position, so its matrix element is that of position times a factor proportional to E. A constant dipole matrix element then gives m = 3. The refractive index is held constant in both cases. The peak condition becomes

1/(2x) + m/(Eg + x) = 1/kT.

Multiplication by 2x(Eg + x)kT gives

2x² + [2Eg − (2m + 1)kT] x − kT Eg = 0.

The positive root is 13.16 meV for m = 1 and 13.67 meV for m = 3. For kT ≪ Eg it is close to (kT/2)(1 + m kT/Eg), so the correction is small for this gap.

A spectrum plotted per unit wavelength is multiplied by |dE/dλ| = hc/λ² = E²/(hc), which raises m by 2. With a constant momentum matrix element its maximum is at 864.8 nm, which is 13.67 meV above the gap.

Filling and curvature of the bands

Let electrons and holes each have a density n = 10¹⁶ cm⁻³. The effective densities of states, N_i = 2[m_i kT/(2πħ²)]^(3/2), are 4.65 × 10¹⁷ cm⁻³ for electrons and 8.87 × 10¹⁸ cm⁻³ for holes. With a_i = m_r/m_i, each carrier has kinetic energy a_i x. Differentiating the full Fermi function gives

d(ln f_i)/dx = −(a_i/kT)(1 − f_i).

Since a_e + a_h = 1, the peak condition is

1/(2x) = (1/kT)(1 − a_e f_e − a_h f_h).

For small occupations, f_i at x = kT/2 is close to (n/N_i) exp(−a_i/2), and the shift to first order is

δx = (kT/2) Σ (n/N_i) a_i exp(−a_i/2).

The reduced mass is 0.07 × 0.5/0.57 = 0.0614, so a_e = 0.877. The electron term is 0.0215 × 0.877 × 0.645 = 0.0122, and the hole term is about a hundred times smaller. The shift is 0.16 meV. Numerical maximisation with full Fermi functions puts the peak 14.53 meV above the gap at 10¹⁷ cm⁻³ and 29.34 meV above it at 10¹⁸ cm⁻³, with the gap held fixed. The nondegenerate result has clearly failed at the last density.

The conduction band is also not quite parabolic. Take ε_e(1 + αε_e) = ħ²q²/(2m_e), with the two-band estimate α = (1 − m_e/m0)²/Eg = 0.609 eV⁻¹. Put w = ħ²q²/(2m_r) and b = αa_e². To first order in α,

ε_e = a_e w − b w², so x = w − b w² and w = x + b x².

The number of pairs is proportional to √w dw, which becomes

√x (1 + bx/2)(1 + 2bx) dx ≈ √x (1 + 5bx/2) dx.

With the matrix element still held constant, this adds 5b/2 to d(ln I)/dx and moves the peak up by (kT/2)(5/2)b kT = 0.39 meV. The mixing of bands that causes the curvature also weakens the matrix element as q grows. If the hole band takes no part in the mixing, as for heavy holes in the simplest model, this cancels about half of the shift. If it does take part, the weakening can outweigh the shift.

Reabsorption in the film

Light emitted above the gap can be absorbed before it leaves. Suppose that emission is uniform through a thickness d and that light leaves at normal incidence in a single pass, with reflections neglected. If A(x) is the absorption coefficient, the average escape factor is

(1/d) ∫₀ᵈ exp(−Az) dz = (1 − e^(−s))/s, with s = A d.

Absorption counts the same vertical pairs, so A ∝ √x. Let a be the value of s at x = kT/2. Then s = a√(2x/kT), and the factor √x in the emission cancels the s in the denominator:

I_out ∝ (1 − e^(−s)) exp(−x/kT).

Since ds/dx = s/(2x), setting the logarithmic derivative to zero gives

s/(e^s − 1) = 2x/kT = s²/a², or s(e^s − 1) = a².

With d = 1000 nm and A = 10⁴ cm⁻¹ at kT/2 above the gap, a = 1. The numerical root is s = 0.8065, and

x_peak = 12.93 × 0.8065² = 8.41 meV.

The value 10⁴ cm⁻¹ is typical of gallium arsenide near its edge, but it already contains the electron–hole attraction treated below, which enhances absorption about fourfold at this energy and makes its onset a step. Free pairs alone give roughly 2.5 to 3.6 × 10³ cm⁻¹, and the same formula then lowers the peak by only 1.5 to 2 meV. The case a = 1 illustrates the formula and overstates the shift for free pairs in a film of this thickness.

For a thin film, a → 0, the condition becomes s² = a² and the offset returns to kT/2. For a thick one, s grows only logarithmically with a, so s/a → 0 and the peak approaches the gap.

Attraction between electron and hole

The carriers have so far been treated as free, although electrons and holes attract each other. With relative permittivity 13, the hydrogen formulae scaled to m_r and this permittivity give an exciton binding energy R = 4.94 meV and radius 11.2 nm. A vertical transition of constant strength removes an electron and a hole at the same point, so its rate is proportional to |ψ(0)|², where ψ is the wave function of their relative motion.

With r in exciton radii, u = rψ and κ² = x/R, the zero-angular-momentum equation is

u″ + (κ² + 2/r) u = 0.

Choose u ≈ r at the origin, so that ψ(0) = 1. Without attraction u = sin(κr)/κ, whose amplitude is 1/κ. With attraction, substituting u = r e^(iκr) M turns the equation into Kummer's equation, with solution M(1 − iβ, 2, −2iκr) and β = 1/κ = √(R/x). For large |z|, Kummer's function has the form

M(a, 2, z) ≈ e^z z^(a−2)/Γ(a) + (−z)^(−a)/Γ(2 − a).

Here a = 1 − iβ and z = −2iκr, so z and −z have phases −π/2 and π/2. Both terms then have the size e^(−πβ/2)/(2κr |Γ(1 + iβ)|). Multiplied by r e^(iκr), they are two opposite waves of equal size, which add to a standing wave. The amplitude of u is therefore

e^(−πβ/2)/(κ |Γ(1 + iβ)|).

Scaling the solutions with and without attraction to the same distant amplitude gives the enhancement of |ψ(0)|²:

S = e^(πβ) |Γ(1 + iβ)|² = e^(πβ) πβ/sinh(πβ) = 2πβ/(1 − e^(−2πβ)).

At x = kT/2 this is 3.97. Near the gap β is large and √x S → 2π√R. The square-root onset has become a step.

To see where the continuum now peaks, put v = 2πβ. The intensity is proportional to exp(−x/kT)/(1 − e^(−v)). Since dv/dx = −v/(2x) and x = 4π²R/v²,

d(ln I)/dx = −1/kT + v³/[8π²R(e^v − 1)].

The series for e^v shows that e^v − 1 > v³/6, so the second term is below 6/(8π²R) = 0.015 meV⁻¹. This is less than 1/kT = 0.039 meV⁻¹. The continuum therefore falls steadily from its edge, and its peak is at the gap.

Bound pairs add lines at x = −R/n², where n = 1, 2, … now numbers the levels. In these states |ψ(0)|² = 1/(πa_x³n³), with a_x the exciton radius. Because R = ħ²/(2m_r a_x²), the free density of pairs is D = √x/(4π²R^(3/2)a_x³). On the scale where the free continuum is √x, each line thus has weight 4πR^(3/2)/n³. In thermal equilibrium it is also multiplied by exp(R/(n²kT)).

Now give every transition a Gaussian width of 10 meV at half maximum, with the thermal factor taken at its unbroadened energy. (Taking that factor at the emitted photon energy instead would lower both of the peaks below by 0.7 meV and leave their separation unchanged.) Summing numerically over the bound lines and the continuum puts the peak 3.6 meV below the gap. The free-carrier shape, broadened in the same way, peaks 14.4 meV above it. That is higher than kT/2 because the line is asymmetric. For a Gaussian of standard deviation σ, the peak moves to lowest order by

−(σ²/2) I‴/I″ = −(σ²/2)(8/(kT)³)/(−2/(kT)²) = 2σ²/kT,

which is 1.4 meV for σ = 4.25 meV.

The unscreened attraction is itself a limiting case. Other carriers screen it over the length

λ_D = √[ε kT/(2ne²)],

where ε is the full permittivity and n is again the carrier density. Here λ_D = 30.5 nm, not much larger than the exciton radius, so neither the free nor the unscreened limit is a prediction for the film. Screening also lowers the gap. The cloud around a carrier produces a potential of size e/(4πελ_D) at its centre, and the energy of each carrier falls by half the product of charge and potential. For a pair the total is e²/(4πελ_D) = 3.6 meV in this classical estimate. A sphere of radius λ_D holds only about two carriers on average, too few for a smooth cloud, so this is a rough size and not an accurate value. The lowering moves Eg itself. Screening also weakens the attraction, which moves the offset measured from Eg back towards its free-carrier value.

Reading a measured spectrum

The parameters are rough typical values in the regime of a gallium arsenide epilayer; the carrier density, thickness and line width vary with the sample and the excitation. For these parameters the free-carrier assumption can matter more than the neglect of reabsorption. Replacing free carriers by unscreened pairs moves the broadened peak by 18 meV, more than the whole kT/2 offset, while reabsorption alone moves the ideal peak by 4.5 meV at a = 1, and by about 2 meV or less with the absorption of free pairs. The effects were sized separately, and their shifts need not add.

Subtracting kT/2 from a peak is therefore justified when conditions (a) to (d) hold and attraction, broadening and reabsorption are negligible at the accuracy required. Otherwise the gap should come from a fit of the whole spectrum with a model that contains the effects that matter. In the two limits compared here, the same gap of 1.420 eV, with a line width of 10 meV, gives a broadened peak above it for free carriers and below it for unscreened pairs. The second sign depends on the width and on R: for R = 4.94 meV the pair peak is only 0.2 meV below the gap at a width of 20 meV and 2.6 meV above it at 30 meV, and for R = 4.2 meV, near the measured value in gallium arsenide, it is already 1.2 meV above the gap at 20 meV.

Numerical values quoted here were computed with a short program.
